# Four-electron repulsion between a ligand lone pair and a filled metal orbital: a program that tests the result

```python
# Result under test: two doubly filled orbitals M and L interact with energy
#     dE4 = 4 S (S e - b) / (1 - S^2),
# relative to 2 e_M + 2 e_L, and repel exactly when S (S e - b) > 0.
# S = <M|L>, b = <M|h|L>, e = (e_M + e_L)/2, h = fixed one-electron Hamiltonian.
# Example energies are in eV; the grid test uses hbar = mass = 1.
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy import constants as const


def four_electron_formula(mean_energy, coupling, overlap):
    return 4 * overlap * (overlap * mean_energy - coupling) / (1 - overlap**2)


def solve_pair(e_m, e_l, coupling, overlap):
    h = np.array([[e_m, coupling], [coupling, e_l]])
    s = np.array([[1.0, overlap], [overlap, 1.0]])
    return eigh(h, s)


# Random pairs: formula, sign rule, phase of lower orbital, populations.
rng = np.random.default_rng(4)
counts = {"repulsive": 0, "attractive": 0, "out_of_phase_repulsive": 0}
for _ in range(2000):
    e_m, e_l = rng.uniform(-15, -5, 2)
    s = rng.uniform(0.02, 0.6)
    mean = (e_m + e_l) / 2
    b = s * (mean + rng.uniform(-8, 8))
    levels, vec = solve_pair(e_m, e_l, b, s)
    direct = 2 * levels.sum() - 2 * (e_m + e_l)
    assert abs(direct - four_electron_formula(mean, b, s)) < 1e-9
    # reversing the phase of one orbital must not change the energy
    flipped = 2 * solve_pair(e_m, e_l, -b, -s)[0].sum() - 2 * (e_m + e_l)
    assert abs(flipped - direct) < 1e-9
    if abs(b - s * mean) > 1e-6:
        assert (direct > 0) == (b < s * mean)
        counts["repulsive" if direct > 0 else "attractive"] += 1
    if abs(b - s * min(e_m, e_l)) > 1e-6:
        in_phase = vec[0, 0] * vec[1, 0] > 0
        assert in_phase == (b < s * min(e_m, e_l))
        if direct > 0 and not in_phase:
            counts["out_of_phase_repulsive"] += 1
    density = 2 * vec @ vec.T
    gross = np.diag(density @ np.array([[1, s], [s, 1]]))
    assert np.allclose(gross, 2, atol=1e-9)
    assert abs(2 * density[0, 1] * s + 4 * s**2 / (1 - s**2)) < 1e-9
    # a new energy zero shifts b by c*S and must leave the interaction alone
    c = 7.0
    shifted = solve_pair(e_m + c, e_l + c, b + c * s, s)[0]
    assert abs(2 * shifted.sum() - 2 * (e_m + e_l + 2 * c) - direct) < 1e-9
assert min(counts.values()) > 0

# Without overlap the filled pair has no interaction, however large b is.
assert abs(2 * solve_pair(-12, -10, -3.0, 0.0)[0].sum() + 44) < 1e-10

# Equal sites: two and three electrons.
for s in (0.1, 0.25, 0.4):
    site = -11.0
    b = 1.75 * s * site
    x = b - s * site
    low, high = solve_pair(site, site, b, s)[0]
    assert abs(2 * (low - site) - 2 * x / (1 + s)) < 1e-10
    three = 2 * low + high - 3 * site
    assert abs(three - x * (1 - 3 * s) / (1 - s**2)) < 1e-10
    assert (three < 0) == (s < 1 / 3)

# Explicit two-particle wavefunctions on a grid, for one spin direction.
grid = np.linspace(-7, 7, 181)
step = grid[1] - grid[0]
n = len(grid)
kinetic = (np.eye(n) - 0.5 * np.eye(n, k=1) - 0.5 * np.eye(n, k=-1)) / step**2
wells = -2 * np.exp(-(grid + 1.2)**2) - 3 * np.exp(-(grid - 1.2)**2)
left = np.exp(-(grid + 1.2)**2 / 2)
right = np.exp(-(grid - 1.2)**2 / 2)
left /= np.linalg.norm(left)
right /= np.linalg.norm(right)


def two_particle_energy(psi, h):
    return np.sum(psi * (h @ psi + psi @ h.T)) / np.sum(psi**2)


grid_results = []
for barrier in (0.0, 6.0):
    h = kinetic + np.diag(wells + barrier * np.exp(-(grid / 0.5)**2))
    e_left, e_right = left @ h @ left, right @ h @ right
    b_grid, s_grid = left @ h @ right, left @ right
    product = np.outer(left, right)
    antisymmetric = product - product.T
    separate = e_left + e_right
    direct = 2 * (two_particle_energy(antisymmetric, h) - separate)
    unsymmetrized = 2 * (two_particle_energy(product, h) - separate)
    predicted = four_electron_formula(separate / 2, b_grid, s_grid)
    assert abs(direct - predicted) < 1e-8
    assert abs(unsymmetrized) < 1e-8
    grid_results.append(direct)
assert grid_results[0] > 0 > grid_results[1]

# Worked example: rough regime of an amine lone pair and a filled Cu(I) 3d shell.
e_metal, e_ligand, overlap, k_wh = -12.0, -10.0, 0.10, 1.75
mean = (e_metal + e_ligand) / 2
coupling = k_wh * overlap * mean
levels, _ = solve_pair(e_metal, e_ligand, coupling, overlap)
repulsion = 2 * levels.sum() - 2 * (e_metal + e_ligand)
assert abs(repulsion - four_electron_formula(mean, coupling, overlap)) < 1e-10
ev_to_kj_mol = const.e * const.N_A / 1000


def repulsion_wh(k, s):
    pair = solve_pair(e_metal, e_ligand, k * s * mean, s)[0]
    value = 2 * pair.sum() - 4 * mean
    assert abs(value + 4 * (k - 1) * mean * s**2 / (1 - s**2)) < 1e-10
    return value


# Neglected orbital: an empty metal acceptor, orthogonal to the filled one.
e_acceptor, s_acceptor = -6.0, 0.30


def acceptor_coupling(s):
    return k_wh * s * (e_acceptor + e_ligand) / 2


def net_orbital_energy(s):
    ba = acceptor_coupling(s)
    h = np.array([[e_metal, coupling, 0], [coupling, e_ligand, ba],
                  [0, ba, e_acceptor]])
    m = np.array([[1, overlap, 0], [overlap, 1, s], [0, s, 1]])
    return 2 * eigh(h, m, eigvals_only=True)[:2].sum() - 4 * mean


def donation_estimate(s):
    numerator = (acceptor_coupling(s) - s * e_ligand)**2
    return -2 * numerator / (e_acceptor - e_ligand)


def donation_pair(s):
    pair = solve_pair(e_ligand, e_acceptor, acceptor_coupling(s), s)[0]
    return 2 * (pair[0] - e_ligand)


assert abs(donation_estimate(0.03) / donation_pair(0.03) - 1) < 0.01
net = net_orbital_energy(s_acceptor)
assert net < 0 < repulsion
s_crossover = brentq(net_orbital_energy, 0.0, s_acceptor)

# Other neglected effects, as point estimates without damping.
distance_nm, dipole_debye, polarizability_nm3 = 0.20, 1.5, 0.0020
distance = distance_nm * 1e-9
coulomb = 1 / (4 * np.pi * const.epsilon_0)
dipole = dipole_debye * 1e-21 / const.c
ion_dipole = -coulomb * dipole / distance**2
induced = -coulomb * const.e * polarizability_nm3 * 1e-27 / (2 * distance**4)
overlap_population = -4 * overlap**2 / (1 - overlap**2)
coulomb_scale = abs(overlap_population) * coulomb * const.e / distance
temperature = 400.0
thermal = const.k * temperature / const.e

print(f"Metal site energy: {e_metal:.2f} eV")
print(f"Ligand site energy: {e_ligand:.2f} eV")
print(f"Mean site energy e: {mean:.2f} eV")
print(f"Overlap S: {overlap:.2f} (no unit)")
print(f"Wolfsberg-Helmholz K: {k_wh:.2f} (no unit)")
print(f"Coupling b: {coupling:.3f} eV")
print(f"Threshold S*e: {overlap * mean:.3f} eV")
print(f"Difference S*e - b: {overlap * mean - coupling:.3f} eV")
print(f"Lower level: {levels[0]:.4f} eV")
print(f"Upper level: {levels[1]:.4f} eV")
print(f"Shift of lower level: {levels[0] - e_metal:.4f} eV")
print(f"Shift of upper level: {levels[1] - e_ligand:.4f} eV")
print(f"Four-electron repulsion: {repulsion:.4f} eV")
print(f"Four-electron repulsion: {repulsion * ev_to_kj_mol:.1f} kJ/mol")
print(f"Overlap population: {overlap_population:.4f} electrons")
print(f"Repulsion with K = 1.50: {repulsion_wh(1.50, overlap):.3f} eV")
print(f"Repulsion with K = 2.00: {repulsion_wh(2.00, overlap):.3f} eV")
print(f"Repulsion with S = 0.20: {repulsion_wh(k_wh, 0.20):.3f} eV")
print(f"Acceptor site energy: {e_acceptor:.2f} eV")
print(f"Acceptor-ligand overlap: {s_acceptor:.2f} (no unit)")
print(f"Acceptor-ligand coupling: {acceptor_coupling(s_acceptor):.3f} eV")
print(f"Donation, weak-mixing estimate: {donation_estimate(s_acceptor):.3f} eV")
print(f"Donation, ligand-acceptor pair: {donation_pair(s_acceptor):.3f} eV")
print(f"Energy change on adding acceptor: {net - repulsion:.3f} eV")
print(f"Net three-orbital interaction: {net:.3f} eV")
print(f"Net three-orbital interaction: {net * ev_to_kj_mol:.1f} kJ/mol")
print(f"Acceptor overlap at zero net energy: {s_crossover:.3f} (no unit)")
print(f"Metal-ligand distance: {distance_nm:.2f} nm")
print("Metal point charge: +1 elementary charge")
print(f"Ligand dipole: {dipole_debye:.1f} D")
print(f"Ligand polarizability volume: {polarizability_nm3:.4f} nm^3")
print(f"Ion-dipole energy: {ion_dipole:.2f} eV")
print(f"Ion-induced-dipole energy: {induced:.2f} eV")
print(f"Coulomb scale of displaced charge: {coulomb_scale:.2f} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {thermal:.4f} eV")
print(f"Grid test, no barrier: {grid_results[0]:.4f} model energy units")
print(f"Grid test, with barrier: {grid_results[1]:.4f} model energy units")
print(f"Random pairs, repulsive: {counts['repulsive']} cases")
print(f"Random pairs, attractive: {counts['attractive']} cases")
print("Repulsive with out-of-phase lower orbital: "
      f"{counts['out_of_phase_repulsive']} cases")
print("PASS")
```

It prints:

```
Metal site energy: -12.00 eV
Ligand site energy: -10.00 eV
Mean site energy e: -11.00 eV
Overlap S: 0.10 (no unit)
Wolfsberg-Helmholz K: 1.75 (no unit)
Coupling b: -1.925 eV
Threshold S*e: -1.100 eV
Difference S*e - b: 0.825 eV
Lower level: -12.2222 eV
Upper level: -9.6111 eV
Shift of lower level: -0.2222 eV
Shift of upper level: 0.3889 eV
Four-electron repulsion: 0.3333 eV
Four-electron repulsion: 32.2 kJ/mol
Overlap population: -0.0404 electrons
Repulsion with K = 1.50: 0.222 eV
Repulsion with K = 2.00: 0.444 eV
Repulsion with S = 0.20: 1.375 eV
Acceptor site energy: -6.00 eV
Acceptor-ligand overlap: 0.30 (no unit)
Acceptor-ligand coupling: -4.200 eV
Donation, weak-mixing estimate: -0.720 eV
Donation, ligand-acceptor pair: -0.578 eV
Energy change on adding acceptor: -0.688 eV
Net three-orbital interaction: -0.355 eV
Net three-orbital interaction: -34.3 kJ/mol
Acceptor overlap at zero net energy: 0.195 (no unit)
Metal-ligand distance: 0.20 nm
Metal point charge: +1 elementary charge
Ligand dipole: 1.5 D
Ligand polarizability volume: 0.0020 nm^3
Ion-dipole energy: -1.12 eV
Ion-induced-dipole energy: -0.90 eV
Coulomb scale of displaced charge: 0.29 eV
Temperature: 400 K
Thermal energy kT: 0.0345 eV
Grid test, no barrier: 0.1364 model energy units
Grid test, with barrier: -0.3002 model energy units
Random pairs, repulsive: 1010 cases
Random pairs, attractive: 990 cases
Repulsive with out-of-phase lower orbital: 211 cases
PASS
```
